# Parratt recursion for X-ray reflectivity of a growing film: test program

```python
"""
Specular X-ray reflectivity of a growing film at fixed grazing angle.

Result under test: the Parratt recursion, with only the top thickness updated,
solves the wave equation psi'' + k(z)^2 psi = 0 for the stack; for one film it
equals a closed formula, and at zero thickness it gives the bare substrate.

Symbols: theta grazing angle, K = 2 pi / wavelength, chi = n^2 - 1 with
n = 1 - delta + i beta, k = K sqrt(sin(theta)^2 + chi) normal wave number
(Im k >= 0, and k > 0 where k is real), r amplitude, R = |r|^2.
Medium 0 vacuum, 1 film, 2 substrate.
Lengths in nm, times in s. Layers are listed from the surface downwards.
"""
import cmath
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

# ---------- inputs (rough typical values for Ag on CaF2) ----------
energy_keV = 8.0
angle_deg = 1.0
rate = 0.05            # nm/s
frame = 5.0            # s
final_thickness = 60.0  # nm
a_ag, electrons_ag, atten_ag = 0.409, 4 * 47, 4000.0
a_caf2, electrons_caf2, atten_caf2 = 0.546, 4 * 38, 30000.0

wavelength = const.h * const.c / (energy_keV * 1e3 * const.e) * 1e9
K = 2 * math.pi / wavelength
r_e = const.physical_constants["classical electron radius"][0] * 1e9
theta = math.radians(angle_deg)


def optical(electrons, a, attenuation):
    delta = r_e * wavelength**2 * electrons / a**3 / (2 * math.pi)
    beta = wavelength / (4 * math.pi * attenuation)
    return delta, beta


def susceptibility(delta, beta):
    x = complex(delta, -beta)
    return -2 * x + x * x


def wavenumber(chi, th):
    k = K * cmath.sqrt(math.sin(th)**2 + chi)
    return -k if k.imag < 0 else k


def fresnel(ka, kb):
    return (ka - kb) / (ka + kb)


def compose(r, y):
    return (r + y) / (1 + r * y)


def parratt(th, layers, chi_sub, p_pol=False):
    """Reflection amplitude of the full stack, from the substrate upwards."""
    def admittance(k, chi):
        return k / (1 + chi) if p_pol else k
    below = admittance(wavenumber(chi_sub, th), chi_sub)
    y = 0j
    for chi, d in reversed(layers):
        k = wavenumber(chi, th)
        here = admittance(k, chi)
        y = compose(fresnel(here, below), y) * cmath.exp(2j * k * d)
        below = here
    return compose(fresnel(wavenumber(0j, th), below), y)


def grow(th, chi_new, y_below, k_below, step, count):
    """Cached growth: one multiplication and one composition per frame."""
    k0, k = wavenumber(0j, th), wavenumber(chi_new, th)
    y = compose(fresnel(k, k_below), y_below)
    factor, surface = cmath.exp(2j * k * step), fresnel(k0, k)
    out = [compose(surface, y)]
    for _ in range(count):
        y *= factor
        out.append(compose(surface, y))
    return out, y, k


def film_formula(th, chi1, d, chi2):
    k0, k1, k2 = (wavenumber(c, th) for c in (0j, chi1, chi2))
    c, s = cmath.cos(k1 * d), cmath.sin(k1 * d)
    return (((k0 - k2) * c - 1j * (k0 * k2 / k1 - k1) * s)
            / ((k0 + k2) * c - 1j * (k0 * k2 / k1 + k1) * s))


def wave_equation(th, layers, chi_sub):
    """Integrate the wave equation numerically from substrate to surface."""
    psi = np.array([1.0 + 0j, 1j * wavenumber(chi_sub, th)])
    for chi, d in reversed(layers):
        ksq = K**2 * (math.sin(th)**2 + chi)
        sol = solve_ivp(lambda z, f: np.array([f[1], -ksq * f[0]]),
                        (d, 0.0), psi, method="DOP853", rtol=1e-10, atol=1e-12)
        assert sol.success
        psi = sol.y[:, -1]
    k0 = wavenumber(0j, th)
    return (1j * k0 * psi[0] - psi[1]) / (1j * k0 * psi[0] + psi[1])


delta1, beta1 = optical(electrons_ag, a_ag, atten_ag)
delta2, beta2 = optical(electrons_caf2, a_caf2, atten_caf2)
chi1, chi2 = susceptibility(delta1, beta1), susceptibility(delta2, beta2)
k0, k1, k2 = (wavenumber(c, theta) for c in (0j, chi1, chi2))
r01, r12, r02 = fresnel(k0, k1), fresnel(k1, k2), fresnel(k0, k2)


def R_film(d, th=theta, c1=chi1, c2=chi2, p_pol=False):
    return abs(parratt(th, [(c1, d)], c2, p_pol))**2


# ---------- recursion, closed formula and wave equation ----------
ode_error = formula_error = zero_error = 0.0
for deg in (0.2, 0.35, 0.6, 1.0, 2.0):
    th = math.radians(deg)
    bare = fresnel(wavenumber(0j, th), wavenumber(chi2, th))
    zero_error = max(zero_error, abs(parratt(th, [(chi1, 0.0)], chi2) - bare))
    for d in (0.7, 7.0, 23.0):
        full = parratt(th, [(chi1, d)], chi2)
        formula_error = max(formula_error,
                            abs(full - film_formula(th, chi1, d, chi2)))
        ode_error = max(ode_error,
                        abs(full - wave_equation(th, [(chi1, d)], chi2)))
assert zero_error < 1e-12 and formula_error < 1e-11 and ode_error < 1e-7

# explicit sum over internal bounces, with transmission amplitudes
d_test = 7.0
inside = r12 * cmath.exp(2j * k1 * d_test)
t_in, t_out = 2 * k0 / (k0 + k1), 2 * k1 / (k0 + k1)
bounce_sum = r01 + sum(t_in * inside * (-r01 * inside)**m * t_out
                       for m in range(12))
assert abs(bounce_sum - film_formula(theta, chi1, d_test, chi2)) < 1e-12

# ---------- frame-by-frame growth, then a change of material ----------
step = rate * frame
frames = round(final_thickness / step)
history, _, _ = grow(theta, chi1, 0j, k2, step, frames)
growth_error = max(abs(r - parratt(theta, [(chi1, i * step)], chi2))
                   for i, r in enumerate(history))
assert growth_error < 1e-12
_, y_buried, k_buried = grow(theta, chi1, 0j, k2, step, 40)
chi_cap = susceptibility(1e-5, 1e-6)
capped, _, _ = grow(theta, chi_cap, y_buried, k_buried, step, 32)
cap_error = max(abs(capped[i] - wave_equation(
    theta, [(chi_cap, i * step), (chi1, 40 * step)], chi2)) for i in (4, 17, 32))
assert cap_error < 1e-7
# opening the second source at zero thickness leaves the reflectivity unchanged
assert abs(capped[0] - history[40]) < 1e-12

# ---------- initial slope ----------
h = 1e-3
slope_formula = 2 * (r02.conjugate() * 2j * k0 * (k1**2 - k2**2)
                     / (k0 + k2)**2).real
slope_numeric = (R_film(h) - R_film(-h)) / (2 * h)  # analytic continuation
assert abs(slope_numeric - slope_formula) < 1e-4 * abs(slope_formula)
c1_clear, c2_clear = susceptibility(delta1, 0.0), susceptibility(delta2, 0.0)
slope_clear = (R_film(h, c1=c1_clear, c2=c2_clear)
               - R_film(0.0, c1=c1_clear, c2=c2_clear)) / h
# one-sided difference: what remains must be the curvature term, linear in h
slope_clear_half = (R_film(h / 2, c1=c1_clear, c2=c2_clear)
                    - R_film(0.0, c1=c1_clear, c2=c2_clear)) / (h / 2)
assert abs(2 * slope_clear_half - slope_clear) < 1e-3 * abs(slope_clear)

# ---------- lossless oscillation law ----------
q1, q2 = wavenumber(c1_clear, theta).real, wavenumber(c2_clear, theta).real
a, b = fresnel(k0.real, q1), fresnel(q1, q2)
for d in np.linspace(0, 12, 25):
    c = 2 * a * b * math.cos(2 * q1 * d)
    law = (a*a + b*b + c) / (1 + a*a*b*b + c)
    assert abs(law - R_film(d, c1=c1_clear, c2=c2_clear)) < 1e-12
assert a * b < 0  # the bare substrate is then a minimum

# ---------- period and damping ----------
period = math.pi / k1.real
period_approx = wavelength / (2 * math.sqrt(math.sin(theta)**2 - 2 * delta1))
period_naive = wavelength / (2 * math.sin(theta))
assert abs(period_approx / period - 1) < 5e-4


def extremum(center, sign):
    res = minimize_scalar(lambda d: sign * R_film(d), method="bounded",
                          bounds=(center - 0.4 * period, center + 0.4 * period),
                          options={"xatol": 1e-7})
    return res.x


maxima = [extremum((m + 0.5) * period, -1) for m in range(10)]
first_minimum = extremum(period, 1)
spacing = (maxima[-1] - maxima[0]) / 9
assert abs(spacing / period - 1) < 1e-3
rate_naive = period_naive / (spacing / rate)


def swing(m):
    return (R_film((m + 0.5) * period)
            - 0.5 * (R_film(m * period) + R_film((m + 1) * period)))


decay_measured = math.log(swing(3) / swing(12)) / (9 * period)
assert abs(decay_measured / (2 * k1.imag) - 1) < 0.02
assert abs(R_film(3000.0) - abs(r01)**2) < 1e-12

# ---------- between the two critical angles ----------
crit1 = math.degrees(math.asin(math.sqrt(2 * delta1)))
crit2 = math.degrees(math.asin(math.sqrt(2 * delta2)))
low_deg = 0.35
low = math.radians(low_deg)
assert crit2 < low_deg < crit1
rise = [R_film(d, low, c1_clear, c2_clear) for d in np.linspace(0, 30, 121)]
assert min(np.diff(rise)) > 0

# ---------- size of neglected effects in the fifth oscillation ----------
window = np.linspace(4 * period, 5 * period, 41)
base = np.array([R_film(d) for d in window])
full_swing = base.max() - base.min()


def percent(curve, reference=base):
    return 100 * np.max(np.abs(np.array(curve) - reference)) / full_swing


def rough_curve(sigma, width):
    count = round(8 * sigma / width)
    z = -4 * sigma + (np.arange(count) + 0.5) * width
    top = [(chi1 * 0.5 * (1 + math.erf(x / (math.sqrt(2) * sigma))), width)
           for x in z]
    return np.array([abs(parratt(theta, top + [(chi1, d - 4 * sigma)], chi2))**2
                     for d in window])


rough_half, rough_one = rough_curve(0.5, 0.05), rough_curve(1.0, 0.05)
slice_shift = percent(rough_curve(0.5, 0.025), rough_half)
damped = r01 * cmath.exp(-2 * k0 * k1 * 0.5**2)
nevot_croce = [abs(compose(damped, r12 * cmath.exp(2j * k1 * d)))**2
               for d in window]
nc_error = percent(nevot_croce, rough_half)
assert slice_shift < 0.5 and nc_error < 2.0

layer = a_ag / math.sqrt(3)  # (111) plane spacing
plane_counts = range(math.ceil(window[0] / layer), int(window[-1] / layer) + 1)
slab_values = np.array([R_film(n * layer) for n in plane_counts])


def plane_curve(width):
    gap = (layer - width) / 2
    cell = [(0j, gap), (chi1 * layer / width, width), (0j, gap)]
    return np.array([abs(parratt(theta, cell * n, chi2))**2
                     for n in plane_counts])


planes = plane_curve(0.04)
plane_effect = percent(planes, slab_values)
plane_shift = percent(plane_curve(0.02), planes)
assert plane_effect < 3.0 and plane_shift < 0.5

nodes, weights = np.polynomial.legendre.leggauss(8)
half_width = math.radians(0.01)
divergent = [sum(w / 2 * R_film(d, theta + x * half_width)
                 for x, w in zip(nodes, weights)) for d in window]
blurred = [sum(w / 2 * R_film(d + x * step / 2)
               for x, w in zip(nodes, weights)) for d in window]
p_curve = [R_film(d, p_pol=True) for d in window]
chi_f1 = susceptibility(delta1 * 46 / 47, beta1)
f1_curve = [R_film(d, c1=chi_f1) for d in window]
chi_abs = susceptibility(delta1, 1.1 * beta1)
abs_curve = [R_film(d, c1=chi_abs) for d in window]
island = R_film(4.0, c1=chi1 / 2)

# ---------- output ----------
print(f"photon energy {energy_keV:.1f} keV, wavelength {wavelength:.5f} nm")
print(f"grazing angle {angle_deg:.2f} deg, rate {rate:.3f} nm/s")
print(f"frame {frame:.1f} s, thickness step {step:.3f} nm, frames {frames}")
print(f"lattice constants Ag {a_ag:.3f}, CaF2 {a_caf2:.3f} nm")
print(f"attenuation lengths Ag {atten_ag:.0f}, CaF2 {atten_caf2:.0f} nm")
print(f"electron density Ag {electrons_ag/a_ag**3:.1f} nm^-3")
print(f"electron density CaF2 {electrons_caf2/a_caf2**3:.1f} nm^-3")
print(f"Ag delta {delta1:.4e}, beta {beta1:.4e}")
print(f"CaF2 delta {delta2:.4e}, beta {beta2:.4e}")
print(f"critical angles Ag {crit1:.4f}, CaF2 {crit2:.4f} deg")
print(f"k0 {k0.real:.5f} nm^-1")
print(f"k1 {k1.real:.5f} + {k1.imag:.5f} i nm^-1")
print(f"k2 {k2.real:.5f} + {k2.imag:.5f} i nm^-1")
print(f"r01 {r01:.5f}, r12 {r12:.5f}, r02 {r02:.5f}")
print(f"R bare substrate {R_film(0.0):.4e}")
print(f"initial slope dR/dd {slope_formula:.4e} nm^-1")
print(f"one Ag(111) layer {layer:.4f} nm: R {R_film(layer):.4e}")
print(f"first maximum at {maxima[0]:.4f} nm: R {R_film(maxima[0]):.4e}")
print(f"next minimum at {first_minimum:.4f} nm: R {R_film(first_minimum):.4e}")
for t in (0, 25, 50, 100, 200, 400, 800, 1200):
    i = round(t / frame)
    print(f"time {t:4d} s, thickness {i*step:5.2f} nm: R {abs(history[i])**2:.4e}")
print(f"thick-film limit R {abs(r01)**2:.4e}")
print(f"period pi/Re k1 {period:.4f} nm = {period/rate:.2f} s")
print(f"mean spacing of 10 maxima {spacing:.4f} nm")
print(f"period without refraction {period_naive:.4f} nm")
print(f"rate inferred without refraction {rate_naive:.5f} nm/s")
print(f"rate error without refraction {100*(rate_naive/rate-1):.2f} %")
print(f"swing decay: measured {decay_measured:.5f} nm^-1")
print(f"swing decay: 2 Im k1 {2*k1.imag:.5f} nm^-1")
print(f"at {low_deg:.2f} deg: R bare {R_film(0.0, low):.4f}")
print(f"at {low_deg:.2f} deg: R at 20 nm {R_film(20.0, low):.4f}")
print(f"max |r| error, recursion vs wave equation {ode_error:.1e}")
print(f"max |r| error, recursion vs film formula {formula_error:.1e}")
print(f"max |r| error, zero thickness {zero_error:.1e}")
print(f"max |r| error, frame updates {growth_error:.1e}")
print(f"max |r| error, second material {cap_error:.1e}")
print(f"fifth oscillation swing in R {full_swing:.4e}")
print("neglected effects, % of that swing:")
print(f"  roughness 0.5 nm {percent(rough_half):.2f} %")
print(f"  roughness 1.0 nm {percent(rough_one):.2f} %")
print(f"  slice width halved, shift {slice_shift:.4f} %")
print(f"  Nevot-Croce error at 0.5 nm {nc_error:.3f} %")
print(f"  atomic planes {plane_effect:.3f} %, width shift {plane_shift:.4f} %")
print(f"  divergence +-0.01 deg {percent(divergent):.2f} %")
print(f"  frame averaging {percent(blurred):.3f} %")
print(f"  p instead of s polarization {percent(p_curve):.3f} %")
print(f"  one electron less per Ag atom {percent(f1_curve):.2f} %")
print(f"  absorption 10 % higher {percent(abs_curve):.2f} %")
print(f"2 nm deposited: R smooth {R_film(2.0):.4e}")
print(f"2 nm deposited: R half-density 4 nm layer {island:.4e}")
print("done: every assertion held")
```

Output:

```
photon energy 8.0 keV, wavelength 0.15498 nm
grazing angle 1.00 deg, rate 0.050 nm/s
frame 5.0 s, thickness step 0.250 nm, frames 240
lattice constants Ag 0.409, CaF2 0.546 nm
attenuation lengths Ag 4000, CaF2 30000 nm
electron density Ag 2747.8 nm^-3
electron density CaF2 933.8 nm^-3
Ag delta 2.9600e-05, beta 3.0832e-06
CaF2 delta 1.0059e-05, beta 4.1110e-07
critical angles Ag 0.4408, CaF2 0.2570 deg
k0 0.70755 nm^-1
k1 0.63513 + 0.00798 i nm^-1
k2 0.68379 + 0.00099 i nm^-1
r01 0.05390-0.00626j, r12 -0.03685+0.00555j, r02 0.01708-0.00072j
R bare substrate 2.9228e-04
initial slope dR/dd -1.5381e-04 nm^-1
one Ag(111) layer 0.2361 nm: R 4.3722e-04
first maximum at 2.4819 nm: R 8.0836e-03
next minimum at 4.9693 nm: R 3.9495e-04
time    0 s, thickness  0.00 nm: R 2.9228e-04
time   25 s, thickness  1.25 nm: R 4.2166e-03
time   50 s, thickness  2.50 nm: R 8.0826e-03
time  100 s, thickness  5.00 nm: R 3.9779e-04
time  200 s, thickness 10.00 nm: R 5.2575e-04
time  400 s, thickness 20.00 nm: R 8.2440e-04
time  800 s, thickness 40.00 nm: R 1.4718e-03
time 1200 s, thickness 60.00 nm: R 2.0522e-03
thick-film limit R 2.9445e-03
period pi/Re k1 4.9464 nm = 98.93 s
mean spacing of 10 maxima 4.9468 nm
period without refraction 4.4401 nm
rate inferred without refraction 0.04488 nm/s
rate error without refraction -10.24 %
swing decay: measured 0.01594 nm^-1
swing decay: 2 Im k1 0.01596 nm^-1
at 0.35 deg: R bare 0.0366
at 0.35 deg: R at 20 nm 0.7648
max |r| error, recursion vs wave equation 5.4e-12
max |r| error, recursion vs film formula 3.1e-16
max |r| error, zero thickness 1.6e-16
max |r| error, frame updates 4.6e-16
max |r| error, second material 2.4e-12
fifth oscillation swing in R 5.7058e-03
neglected effects, % of that swing:
  roughness 0.5 nm 28.49 %
  roughness 1.0 nm 71.99 %
  slice width halved, shift 0.0147 %
  Nevot-Croce error at 0.5 nm 0.271 %
  atomic planes 0.986 %, width shift 0.0153 %
  divergence +-0.01 deg 1.23 %
  frame averaging 0.217 %
  p instead of s polarization 0.122 %
  one electron less per Ag atom 7.52 %
  absorption 10 % higher 2.22 %
2 nm deposited: R smooth 7.3828e-03
2 nm deposited: R half-density 4 nm layer 5.1038e-04
done: every assertion held
```
